\section*{Why More Inert Flow Need Not Shorten a Stirred Purge}

\section*{Flow, pressure and residence time}

\textbf{Q.} I grow HfO$_2$ from HfCl$_4$ and water, and the purge after the HfCl$_4$ pulse takes too long. The residence time of gas in the chamber is $PV/Q$, with $P$ the pressure, $V$ the volume and $Q$ the gas throughput. I shall raise the nitrogen flow from 10 to 40 sccm, so the purge should take a quarter of the time.

\textbf{A.} That conclusion holds $P$ fixed while $Q$ changes. What fixes the pressure in your chamber?

\textbf{Q.} The balance between the inflow and the pump. There is no pressure controller.

\textbf{A.} Then we must work out $P$ before using $PV/Q$. Take a perfectly stirred chamber of ideal gas at one temperature $T$. Let the pump remove a volume $S$ of chamber gas per second, measured at the chamber outlet and at $T$, and suppose that $S$ does not depend on pressure. We can use round numbers for a small research reactor: $V=1$ L, $S=2$ L/s and $T=523$ K.

First convert the mass flow. One sccm is 1 cm$^3$ per minute, counted at 273.15 K and 760 Torr. If $\dot N$ molecules enter per second, the throughput at chamber temperature is $Q=\dot N kT$. For a flow of $F$ sccm,
\begin{equation}
Q=F\,\frac{760\times10^{-3}}{60}\,\frac{T}{273.15\ \mathrm{K}}\ \mathrm{Torr\,L/s}.
\end{equation}
The factor $10^{-3}$ turns cm$^3$ into L, and 60 turns minutes into seconds. Thus 10 sccm gives 0.2425 Torr L/s and 40 sccm gives 0.9701 Torr L/s.

The chamber holds $PV/kT$ molecules and loses $SP/kT$ per second. Multiplying the molecule balance by $kT$ gives
\begin{equation}
V\frac{dP}{dt}=Q-SP .
\end{equation}
In the steady state the left side vanishes, so
\begin{equation}
P=\frac{Q}{S},\qquad \frac{PV}{Q}=\frac{Q}{S}\,\frac{V}{Q}=\frac{V}{S}\equiv\tau .
\end{equation}

\textbf{Q.} So the pressure rises from $0.2425/2=0.1213$ Torr to $0.9701/2=0.4851$ Torr, and the residence time stays at $1/2=0.5$ s. Four times as many molecules pass through, but four times as many are waiting inside.

\textbf{A.} Yes. Your formula was right; the fixed pressure was the error.

\section*{The precursor during the purge}

\textbf{Q.} That is the average stay of all the gas in a steady state. I care about the HfCl$_4$, and I would raise the flow just as the purge begins. Surely the extra nitrogen pushes some of it out while the pressure is rising?

\textbf{A.} Write the balance for the HfCl$_4$ partial pressure $p$. None enters during the purge. Stirring makes the outgoing gas identical to the chamber gas, so each second the pump removes the HfCl$_4$ contained in a volume $S$:
\begin{equation}
V\frac{dp}{dt}=-Sp .
\end{equation}
Neither $Q$ nor $P$ appears, so it does not matter whether $P$ is steady. Separating variables and integrating from $p_0$ at $t=0$,
\begin{equation}
\ln\frac{p}{p_0}=-\frac{S}{V}t
\quad\Longrightarrow\quad
p=p_0e^{-t/\tau},\qquad
t_{\rm purge}=\tau\ln\frac{p_0}{p_t},
\end{equation}
where $p_t$ is the target. While the pressure is rising, the added nitrogen accumulates because more enters than leaves. It does not enlarge the volume that the pump takes away.

\textbf{Q.} Let me put in numbers. I start with 0.020 Torr of HfCl$_4$ and want $2.0\times10^{-6}$ Torr, a reduction by $10^4$. That takes $0.5\ln10^4=4.605$ s at any flow.

\textbf{A.} As a check that does not use the exponential, the molecule counts of both gases were integrated in time. Each run began at 0.1213 Torr total, including your 0.020 Torr of HfCl$_4$, and the inflow was set to 10, 20 or 40 sccm at $t=0$. The target was reached after 4.605 s in all three. The nitrogen used does change: $10\times4.605/60=0.77$ standard cm$^3$ at the lowest flow and 3.07 at the highest.

\textbf{Q.} Then what would shorten the purge?

\textbf{A.} Within this model, a larger $S$, a smaller $V$ or a less strict ratio $p_0/p_t$. Notice that I have kept $p_0$ the same. If the higher flow also ran during the pulse and carried the same mole fraction of HfCl$_4$, then $p_0$ would rise in proportion to $Q$, and a fourfold flow would lengthen the purge by $\tau\ln4$.

\section*{When the pumping speed responds}

\textbf{Q.} Yet I have seen a reactor purge faster at higher flow. Is that impossible?

\textbf{A.} No. It follows if the higher flow raises $S$. Suppose $S=aP^m$, with constants $a>0$ and $m\ge0$. In the steady state
\begin{equation}
Q=SP=aP^{m+1}
\quad\Longrightarrow\quad P=\left(\frac Qa\right)^{1/(m+1)},
\end{equation}
and therefore
\begin{equation}
\tau=\frac VS=\frac{V}{aP^m}=\frac Va\left(\frac Qa\right)^{-m/(m+1)} .
\end{equation}
Constant speed is $m=0$, and $\tau$ does not change. As $m$ grows, the pressure becomes nearly independent of flow and $\tau$ approaches proportionality to $1/Q$. That limit is ideal pressure control, in which a valve opens to hold $P$ fixed. There a fourfold flow does cut the purge to 0.250 of its former length, provided that the valve and pump can supply the larger $S$.

\textbf{Q.} And a plain exhaust line without a controller?

\textbf{A.} Let the line have length $\ell$ and diameter $d$, and carry laminar gas of viscosity $\eta$ at temperature $T$. Poiseuille's law gives the local volume flow, and multiplying by the local pressure gives the throughput, which is the same all along the line:
\begin{equation}
Q=-\frac{\pi d^4}{128\eta}\,P\frac{dP}{dx}.
\end{equation}
Since $P\,dP=\tfrac12d(P^2)$, integration from the chamber at pressure $P$ to the pump inlet at $P_p$ gives
\begin{equation}
P^2-P_p^2=\frac{256\eta\ell Q}{\pi d^4}.
\end{equation}
Let the pump have constant speed $S_p$, so $P_p=Q/S_p$, while $S=Q/P$ at the chamber. Dividing by $Q^2$,
\begin{equation}
\frac1{S^2}=\frac1{S_p^2}+\frac{256\eta\ell}{\pi d^4Q}.
\end{equation}
If the pump term dominates, $S$ is constant. If the line term dominates, $S\propto\sqrt Q$. This is the case $m=1$, and a fourfold flow halves the purge time if each flow is already steady when the purge begins.

\textbf{Q.} Which case is mine?

\textbf{A.} For a heated line 4 cm wide and 50 cm long, a pump speed of 2 L/s and a rough viscosity of $2.7\times10^{-5}$ Pa s, $S$ is about 1.95 L/s at 10 sccm and 1.99 L/s at 40 sccm. The higher flow gains about 2\% in speed, so you are close to constant speed. The mean free path, about 0.8 mm at 10 sccm, is a fiftieth of the width of the line. The gas there is close to a viscous fluid, but slip at the wall, which Poiseuille's law omits, raises the conductance by roughly a fifth at 10 sccm and so makes the loss of speed somewhat smaller.

\section*{Dilution and wall release}

\textbf{Q.} My gas analyser reports mole fraction, and I expect it to fall sooner at 40 sccm.

\textbf{A.} It will. The mole fraction is $x=p/P$. If each run starts at its own steady pressure with the same $p_0$, a target $x_t$ is reached when $p=x_tP$:
\begin{equation}
t_x=\tau\ln\frac{p_0}{x_tP},\qquad
t_x(Q_1)-t_x(Q_2)=\tau\ln\frac{P_2}{P_1}=\tau\ln\frac{Q_2}{Q_1}.
\end{equation}
For $x_t=1.65\times10^{-5}$ the times are 4.605 s at 10 sccm and 3.912 s at 40 sccm. At that earlier moment, however, the HfCl$_4$ partial pressure is $x_tP=8.0\times10^{-6}$ Torr, still four times your target. Its number density is $p/kT$, so four times the target amount is left to meet the water pulse. The analyser reaches its target sooner because the extra nitrogen dilutes the HfCl$_4$, not because the HfCl$_4$ is removed faster.

\textbf{Q.} What if HfCl$_4$ keeps coming off the walls?

\textbf{A.} Add a constant release $q$, in Torr L/s, so that $V\,dp/dt=q-Sp$. The difference $p-q/S$ then obeys the earlier decay equation, and
\begin{equation}
p=\frac qS+\left(p_0-\frac qS\right)e^{-t/\tau}.
\end{equation}
In a stirred chamber at constant $S$, the floor $q/S$ does not depend on inert flow either. The floor equals your target when $q=Sp_t$, which is a release of about $1.2\times10^{11}$ molecules/(cm$^2$ s) from 600 cm$^2$ of wall. At or above $q=Sp_t$ the target is never reached; just below it, the purge is much delayed. If the surface holds very roughly $10^{14}$ molecules per cm$^2$, this is about a thousandth of a layer per second.

\section*{How well stirred is the chamber?}

\textbf{Q.} Everything rests on stirring. Does higher flow leave that alone?

\textbf{A.} It does not. Suppose that diffusion alone does the mixing. The diffusion coefficient $D$ varies as $1/P$. For hard spheres, with collision diameter $\sigma$, nitrogen density $n=P/kT$, reduced mass $\mu$ and mean relative speed $\bar v=\sqrt{8kT/\pi\mu}$, the drag on a dilute HfCl$_4$ molecule per unit drift speed is $\zeta=\tfrac43\mu n\pi\sigma^2\bar v$. The factor $\tfrac43$ comes from averaging the momentum loss over a slightly shifted Maxwell distribution. Einstein's relation gives
\begin{equation}
D=\frac{kT}{\zeta}=\frac{3kT}{4\pi\mu n\sigma^2\bar v}.
\end{equation}
With a rough $\sigma=0.50$ nm, $D$ is about 1100 cm$^2$/s at 10 sccm and 270 cm$^2$/s at 40 sccm.

Now let gas enter at one end of a chamber of length $L=10$ cm and leave at the other, moving at speed $L/\tau$. Measure position $\xi$ in units of $L$ and time in units of $\tau$, and define $\mathrm{Pe}=L^2/(D\tau)$. The slowest mode, $f(\xi)e^{-\lambda t/\tau}$, satisfies
\begin{equation}
\lambda f=J',\quad J=f-\frac{f'}{\mathrm{Pe}},\quad J(0)=0,\quad f'(1)=0 .
\end{equation}
The end conditions say that no precursor enters, that gas leaves with the composition at the outlet, and that nothing diffuses back from the exhaust line. For small Pe, start from $f=1$, $\lambda=1$. Then $J=\xi$, so $f'=\mathrm{Pe}(f-J)\approx\mathrm{Pe}(1-\xi)$ and $f\approx1+\mathrm{Pe}(\xi-\xi^2/2)$. Integrating $\lambda f=J'$ over the chamber, with $J(1)=f(1)$,
\begin{equation}
\lambda=\frac{f(1)}{\int_0^1 f\,d\xi}\approx\frac{1+\mathrm{Pe}/2}{1+\mathrm{Pe}/3}\approx1+\frac{\mathrm{Pe}}6 .
\end{equation}

\textbf{Q.} So higher flow does help here, because the chamber is less well stirred?

\textbf{A.} Yes, moderately. Pe rises from about 0.18 to 0.73, and a numerical solution for the average HfCl$_4$ pressure gives purge times of about 4.47 s and 4.10 s. Four times the flow saves about 8\% (7\% to 11\% for $\sigma$ between 0.45 and 0.60 nm), not 75\%. The sign belongs to this end-to-end geometry: if inlet and outlet sit side by side, clean gas can pass straight from one to the other, and poorer mixing then lengthens the purge. In steady flow the gain also has a limit: with no mixing and a uniform speed across the section, clean gas sweeps the chamber in $L/(L/\tau)=\tau$, which is again $V/S$ and independent of flow. Real laminar flow is slow near the walls, and without diffusion that layer would clear far more slowly: in a round tube the fraction left after $t>\tau/2$ is $\tau/4t$.

A dead-end port behaves in the opposite way. With $p=0$ at its mouth and no flux at its closed end, a port of depth $h$ has the slowest mode $\sin(\pi x/2h)$, which decays in a time $4h^2/(\pi^2D)$. For $h=5$ cm this grows from 0.009 s to 0.037 s. Both are far below 0.5 s, so this port does not control your purge, but a deeper one at higher pressure could.

\textbf{Q.} How far can I trust these numbers for a real tool?

\textbf{A.} The inputs are round numbers, and the sizes above are estimates for this geometry. If each flow is already steady when the purge begins, imperfect mixing in the end-to-end chamber shortens the 4.605 s purge by about 3\% at 10 sccm and 11\% at 40 sccm, while the loss of speed in the exhaust line lengthens it by about 3\% and 1\%. The line also holds older gas, richer in HfCl$_4$, which diffuses back. In a long line of cross-section $A$ with gas speed $u=S/A$, a mode $e^{kx-rt}$ needs $r=uk-Dk^2$, and the stirred chamber needs $Vr=A(u-Dk)$. Hence $k=A/V$ and $r=S/V-D(A/V)^2$, which for this line lowers the decay rate by a further 9\% or so at 10 sccm and 2\% at 40 sccm. Wall release can matter far more, since it can keep the target out of reach. On your own reactor, record the steady pressure at two flows, with the gauge zero corrected. If $P$ rises in proportion to $Q$, then $S=Q/P$ is constant over that range, and extra nitrogen will speed up a stirred purge only by suppressing back-diffusion from the line, a gain of several per cent in this example. If $P$ rises more slowly, $S$ may be increasing, and some gain is then available. First check that leaks and outgassing are small compared with $Q$: they add gas that the flow meter does not count, and so make $P$ rise more slowly than the metered flow even at constant $S$. The numerical output lists the steady pressure, residence time and stirred purge time for all three flows, and the estimated corrections for 10 and 40 sccm.

\section*{Computed values}
\begin{verbatim}
chamber volume V = 1.0 L, speed S = 2.0 L/s
temperature = 523 K
initial HfCl4 partial pressure = 0.020 Torr
target HfCl4 partial pressure = 2.0e-06 Torr
residence time V/S = 0.500 s
purge time from formula = 4.605 s
chamber volumes swept = 9.21
10 sccm: throughput = 0.2425 Torr L/s
  steady pressure = 0.1213 Torr
  PV/Q = 0.500 s
  simulated purge time = 4.605 s
  N2 used = 0.77 standard cm3
20 sccm: throughput = 0.4851 Torr L/s
  steady pressure = 0.2425 Torr
  PV/Q = 0.500 s
  simulated purge time = 4.605 s
  N2 used = 1.54 standard cm3
40 sccm: throughput = 0.9701 Torr L/s
  steady pressure = 0.4851 Torr
  PV/Q = 0.500 s
  simulated purge time = 4.605 s
  N2 used = 3.07 standard cm3
purge-time ratio, 40 to 10 sccm (dimensionless):
  constant speed = 1.000
  laminar line, S ~ P = 0.500
  steep valve law, S ~ P^100 = 0.253
  ideal pressure control = 0.250
mole-fraction target = 1.65e-05 (dimensionless)
  time to it at 10 sccm = 4.605 s
  time to it at 40 sccm = 3.912 s
neglected effects, estimates:
collision diameter = 0.50 nm
chamber length = 10.0 cm, port depth = 5.0 cm
10 sccm: D = 1098 cm2/s
  Pe = 0.182 (dimensionless)
  through-flow purge time = 4.469 s
  dead-end port time = 0.0092 s
  speed with exhaust line = 1.949 L/s
40 sccm: D = 275 cm2/s
  Pe = 0.729 (dimensionless)
  through-flow purge time = 4.101 s
  dead-end port time = 0.0369 s
  speed with exhaust line = 1.987 L/s
line: 4 cm wide, 50 cm long
N2 viscosity = 2.7e-05 Pa s
N2 mean free path at 10 sccm = 0.82 mm
wall area = 600 cm2
wall release = 1.23e+11 molecules/(cm2 s)
\end{verbatim}
